# Screw Dislocation Core Energies from Periodic Atomistic Dipoles: test program

```python
"""Core energy of a screw dislocation from periodic atomistic dipoles.

Result under test (energies per unit length of line):
  E = 2*Ec(rc) + 2*lam*( ln(rho(d)/rc) + I ),   lam = K*b^2/(4*pi)
for a cell holding +b and -b separated by d, at zero mean stress.
  C    2x2 antiplane stiffness matrix,  K = sqrt(det C)
  rho  anisotropic length, rho(r)^2 = K * r.C^-1.r
  I    image sum with its spurious linear potential removed
  Ec   core energy belonging to the cutoff ellipse rho = rc
The atomistic model has rigid atomic rows at m*a1 + n*a2 that slide along
the line; neighbouring rows interact by a bond law of period b.
Units: eV and angstrom unless a name or label says otherwise.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy import constants as const

GPA = 1e9 * 1e-30 / const.e          # 1 GPa in eV/A^3
JM2 = 1e-20 / const.e                # 1 J/m^2 in eV/A^2

# ---------------- example parameters (rough GaAs regime) ----------------
b = 4.0
a_cubic = np.sqrt(2) * b
a1 = np.array([b / 2, -a_cubic / 2])
a2 = np.array([b / 2, a_cubic / 2])
rows = np.array([a1, a2])
area0 = a1[0] * a2[1] - a1[1] * a2[0]
c44_target = 60 * GPA
kappa_bond = c44_target * area0 / (a1[1]**2 + a2[1]**2)
kappa_example = np.array([kappa_bond, kappa_bond])
kappa_skew = np.array([0.4, 1.0]) * kappa_bond   # gives C45 != 0
rc = b
sizes = np.array([12, 16, 20, 24, 32, 40])


def elastic(kappa):
    """Stiffness matrix, K, metric and energy prefactor of the row lattice."""
    C = sum(k * np.outer(a, a) for k, a in zip(kappa, rows)) / area0
    K = np.sqrt(np.linalg.det(C))
    return C, K, K * np.linalg.inv(C), K * b**2 / (4 * np.pi)


def log_rho(v, metric):
    return 0.5 * np.log(np.sum((v @ metric) * v, axis=-1))


# ---------------- continuum image energy ----------------
def block_sum(frac, metric, m1, m2):
    """Raw and corrected image sums over a block of cells."""
    i, j = np.mgrid[-m1:m1 + 1, -m2:m2 + 1]
    R = i.reshape(-1, 1) * a1 + j.reshape(-1, 1) * a2
    d = frac @ rows
    away = R[np.any(R != 0, axis=1)]
    raw = np.sum(log_rho(d - away, metric) - log_rho(away, metric))
    jumps = np.array([2 * np.sum(log_rho(c / 2 - R + d / 2, metric)
                                 - log_rho(c / 2 - R - d / 2, metric))
                      for c in rows])
    return raw, raw - 0.5 * frac @ jumps


def image_energy(frac, metric, long_block=False):
    """Corrected sum, with the leading 1/(block size)^2 error removed."""
    values, widths = [], []
    for m in (30, 60):
        m2 = 3 * m + 1 if long_block else m
        raw, corrected = block_sum(frac, metric, m, m2)
        values.append(corrected)
        widths.append((2 * m + 1)**2)
    best = (values[1] * widths[1] - values[0] * widths[0])
    return raw, best / (widths[1] - widths[0])


def theta_image(frac, metric):
    """Same quantity from the theta-function periodic potential."""
    L = np.linalg.cholesky(metric)
    to_complex = lambda r: (r @ L)[0] + 1j * (r @ L)[1]
    w1, w2 = to_complex(a1), to_complex(a2)
    tau, z = w2 / w1, to_complex(frac @ rows) / w1
    n = np.arange(12)
    coeff = 2 * (-1.0)**n * np.exp(1j * np.pi * tau * (n + 0.5)**2)
    theta = np.sum(coeff * np.sin((2 * n + 1) * np.pi * z))
    slope = np.sum(coeff * (2 * n + 1))
    total = (np.log(abs(theta)) - np.pi * z.imag**2 / tau.imag
             - np.log(np.pi * abs(slope) / abs(w1)))
    return total - log_rho(frac @ rows, metric)


# ---------------- atomistic rows ----------------
def bond_matrix(n1, n2, film=False, tilt=True):
    """Maps row displacements and cell tilts to relative bond slips."""
    idx = np.arange(n1 * n2).reshape(n1, n2)
    seam1 = np.zeros((n1, n2))
    seam1[-1, :] = 1
    start2, end2 = idx, np.roll(idx, -1, axis=1)
    seam2 = np.zeros((n1, n2))
    seam2[:, -1] = 1
    if film:
        start2, end2, seam2 = start2[:, :-1], end2[:, :-1], seam2[:, :-1]
    start = np.concatenate([idx.ravel(), start2.ravel()])
    end = np.concatenate([np.roll(idx, -1, axis=0).ravel(), end2.ravel()])
    nb = len(start)
    line, one = np.arange(nb), np.ones(nb)
    B = (sp.csr_matrix((one, (line, end)), shape=(nb, n1 * n2))
         - sp.csr_matrix((one, (line, start)), shape=(nb, n1 * n2)))
    parts = [B.tocsc()[:, 1:]]                     # one row is held fixed
    if tilt:
        col1 = np.concatenate([seam1.ravel(), np.zeros(start2.size)])
        parts.append(sp.csc_matrix(col1.reshape(-1, 1)))
        if not film:
            col2 = np.concatenate([np.zeros(idx.size), seam2.ravel()])
            parts.append(sp.csc_matrix(col2.reshape(-1, 1)))
    return sp.hstack(parts).tocsr()


def relax(B, stiff, slip, law):
    """Relaxed energy for 'parabola' (period b) or 'sine' bond forces."""
    hess = (B.T @ sp.diags(stiff) @ B).tocsc()
    x = spsolve(hess, B.T @ (stiff * b * slip))
    stretch = B @ x - b * slip
    if law == 'parabola':
        assert np.max(np.abs(stretch)) < b / 2     # nearest-well condition
        return 0.5 * np.sum(stiff * stretch**2)
    q = 2 * np.pi / b
    gradient = lambda y: B.T @ (stiff / q * np.sin(q * (B @ y - b * slip)))
    g = gradient(x)
    for _ in range(60):
        if np.max(np.abs(g)) < 1e-12:
            break
        curv = stiff * np.cos(q * (B @ x - b * slip))
        step = spsolve((B.T @ sp.diags(curv) @ B).tocsc(), g)
        scale = 1.0
        while scale > 1e-3 and (np.linalg.norm(gradient(x - scale * step))
                                > np.linalg.norm(g)):
            scale /= 2
        x = x - scale * step
        g = gradient(x)
    assert np.max(np.abs(g)) < 1e-10               # forces vanish
    stretch = B @ x - b * slip
    assert np.max(np.abs(stretch)) < b / 2         # cores did not move
    curv = stiff * np.cos(q * stretch)
    np.linalg.cholesky((B.T @ sp.diags(curv) @ B).toarray())  # true minimum
    return np.sum(stiff / q**2 * (1 - np.cos(q * stretch)))


def dipole_energy(kappa, N, frac, law, tilt=True):
    p, s = np.rint(frac * N).astype(int)
    slip1, slip2 = np.zeros((N, N)), np.zeros((N, N))
    slip2[1:p + 1, 0] = 1
    slip1[p, 1:s + 1] = -1
    stiff = np.repeat(kappa, N * N)
    slip = np.concatenate([slip1.ravel(), slip2.ravel()])
    return relax(bond_matrix(N, N, tilt=tilt), stiff, slip, law)


def film_energy(kappa, W, below, law):
    """One dislocation in a free film of W rows, 'below' rows under it."""
    P = 4 * W
    slip1 = np.zeros((P, W))
    slip1[P // 2, below:] = 1
    slip = np.concatenate([slip1.ravel(), np.zeros(P * (W - 1))])
    stiff = np.repeat(kappa, [P * W, P * (W - 1)])
    return relax(bond_matrix(P, W, film=True), stiff, slip, law)


def film_formula(kappa, core, thickness, depth):
    C, K, _, lam = elastic(kappa)
    normal = np.array([-a1[1], a1[0]]) / np.linalg.norm(a1)
    reach = (2 * thickness / np.pi * np.sin(np.pi * depth / thickness)
             * np.sqrt(K / (normal @ C @ normal)))
    return core + lam * np.log(reach / rc)


def extract(kappa, frac, law):
    """Core energy (slope fixed), fitted slope, and the raw data."""
    _, _, metric, lam = elastic(kappa)
    image = image_energy(frac, metric)[1]
    E = np.array([dipole_energy(kappa, N, frac, law) for N in sizes])
    logs = np.log(sizes) + log_rho(frac @ rows, metric) - np.log(rc)
    y = E / 2 - lam * image
    inv2 = (sizes[0] / sizes)**2.0
    one = np.ones(len(sizes))
    core = np.linalg.lstsq(np.column_stack([one, inv2, inv2**2]),
                           y - lam * logs, rcond=None)[0][0]
    slope = np.linalg.lstsq(np.column_stack([one, logs, inv2, inv2**2]),
                            y, rcond=None)[0][1]
    return core, slope, E, y, logs


def exact_parabola_core(kappa):
    lam = elastic(kappa)[3]
    root = np.sqrt(kappa[0] / kappa[1])
    return lam * (np.log(rc / np.sqrt(area0)) + np.euler_gamma
                  + 2 * np.log(2) - 0.5 * np.log(root + 1 / root))


# ---------------- test: elastic constants from strained lattice ----------
def strain_energy(e, kappa):
    return np.sum(kappa * b**2 / (4 * np.pi**2)
                  * (1 - np.cos(2 * np.pi * (rows @ e) / b))) / area0


step = 1e-3
unit = np.eye(2) * step
for kappa in (kappa_example, kappa_skew):
    numeric = np.array([[(strain_energy(u + v, kappa)
                          - strain_energy(u - v, kappa)
                          - strain_energy(v - u, kappa)
                          + strain_energy(-u - v, kappa)) / (4 * step**2)
                         for v in unit] for u in unit])
    assert np.allclose(numeric, elastic(kappa)[0], atol=1e-4 * kappa_bond)
    assert np.isclose(elastic(kappa)[1], np.sqrt(np.prod(kappa)))

C, K, metric, lam = elastic(kappa_example)
C_skew, K_skew, metric_skew, lam_skew = elastic(kappa_skew)
half = np.array([0.5, 0.0])
diagonal = np.array([0.5, 0.5])
generic = np.array([0.3, 0.2])

# ---------------- test: image sums ----------------
for g in (metric, metric_skew):
    for frac in (half, diagonal, generic):
        target = theta_image(frac, g)
        for long_block in (False, True):
            assert abs(image_energy(frac, g, long_block)[1] - target) < 2e-5
    shifted = generic - np.array([1.0, 0.0])
    total = [image_energy(f, g)[1] + log_rho(f @ rows, g)
             for f in (generic, shifted)]
    assert abs(total[0] - total[1]) < 4e-5
raw_square, image_square = image_energy(half, metric)
raw_long, image_long = image_energy(half, metric, True)
assert abs(raw_square - raw_long) > 0.05           # shape dependence is real

# ---------------- test: exactly solvable bond law ----------------
quarter = np.array([0.25, 0.5])
core_skew = extract(kappa_skew, quarter, 'parabola')[0]
exact_skew = exact_parabola_core(kappa_skew)
assert abs(core_skew - exact_skew) < 2e-4 * lam_skew
core_par = extract(kappa_example, half, 'parabola')[0]
exact_par = exact_parabola_core(kappa_example)
assert abs(core_par - exact_par) < 2e-4 * lam


# ---------------- test: energy of the mean strain in a fixed cell --------
def mean_strain_energy(stiffness, frac, N):
    d = N * frac @ rows
    turned = np.array([-d[1], d[0]])
    return b**2 * turned @ stiffness @ turned / (2 * N**2 * area0)


for N in (16, 32):
    extra = (dipole_energy(kappa_skew, N, quarter, 'parabola', tilt=False)
             - dipole_energy(kappa_skew, N, quarter, 'parabola'))
    assert np.isclose(extra, mean_strain_energy(C_skew, quarter, N),
                      rtol=1e-7)
fixed_error = mean_strain_energy(C, half, 32) / 2

# ---------------- main extraction: sinusoidal bonds ----------------
core, slope, E, y, logs = extract(kappa_example, half, 'sine')
core_diag, slope_diag = extract(kappa_example, diagonal, 'sine')[:2]
assert abs(core - core_diag) < 2e-3 * lam
assert abs(slope / lam - 1) < 5e-3 and abs(slope_diag / lam - 1) < 5e-3
assert core < core_par                             # softer bonds, lower core

# ---------------- test: transfer to free films ----------------
spacing = area0 / np.linalg.norm(a1)
film_par = film_energy(kappa_skew, 32, 8, 'parabola')
film_par_formula = film_formula(kappa_skew, exact_skew,
                                32 * spacing, 8 * spacing)
assert abs(film_par - film_par_formula) < 5e-3 * lam_skew
film_data = []
for W in (12, 24):
    film_data.append((W, film_energy(kappa_example, W, W // 2, 'sine'),
                      film_formula(kappa_example, core, W * spacing,
                                   W * spacing / 2)))
film_err = [abs(f[1] - f[2]) for f in film_data]
assert film_err[1] < 0.01 * lam and film_err[1] < film_err[0]

# ---------------- example film and neglected effects ----------------
thickness_nm, depth_nm = 20.0, 5.0
film_total = film_formula(kappa_example, core, 10 * thickness_nm,
                          10 * depth_nm)
fault_J, poisson, temperature = 0.045, 0.3, 900.0  # rough inputs
fault = fault_J * JM2
repulsion = K * b**2 * (1 / 4 - 1 / (12 * (1 - poisson))) / (2 * np.pi)
width = repulsion / fault
gain = repulsion * np.log(width / b) - fault * (width - b)
thermal = const.k * temperature / const.e / b

print(f"b = rc = {b:.2f} A; area per row = {area0:.3f} A^2")
print(f"C44 = {C[1, 1] / GPA:.1f} GPa; C55 = {C[0, 0] / GPA:.1f} GPa")
print(f"bond stiffness = K = {K:.5f} eV/A^3")
print(f"prefactor lam = K b^2/(4 pi) = {lam:.5f} eV/A")
print("Image sums, d = half of first cell vector (no unit):")
print(f"  raw, square block   {raw_square:.5f}")
print(f"  raw, long block     {raw_long:.5f}")
print(f"  corrected, square   {image_square:.6f}")
print(f"  corrected, long     {image_long:.6f}")
print(f"  theta function      {theta_image(half, metric):.6f}")
print(f"Core error, raw square: {lam * (image_square - raw_square):.4f} eV/A")
print(f"Core error, raw long: {lam * (image_long - raw_long):.4f} eV/A")
print(f"Core error, fixed cell unaccounted: {fixed_error:.4f} eV/A")
print("Parabolic bonds, core energy (eV/A), fit and exact:")
print(f"  equal stiffness     {core_par:.6f}  {exact_par:.6f}")
print(f"  ratio 0.4, C45 on   {core_skew:.6f}  {exact_skew:.6f}")
print(f"  C45 in that case = {C_skew[0, 1] / GPA:.2f} GPa")
print("Sinusoidal bonds: N, E (eV/A), E/2-lam*I (eV/A), core estimate (eV/A)")
for N, e, v, l in zip(sizes, E, y, logs):
    print(f"  {N:3d}  {e:.6f}  {v:.6f}  {v - lam * l:.6f}")
print(f"Fitted slope, half dipole: {slope:.5f} eV/A")
print(f"Fitted slope, diagonal dipole: {slope_diag:.5f} eV/A")
print(f"Core energy, half dipole: {core:.5f} eV/A")
print(f"Core energy, diagonal dipole: {core_diag:.5f} eV/A")
print(f"Core energy in SI: {core * const.e / 1e-10 * 1e9:.4f} nJ/m")
print(f"Core energy at rc = b/2: {core - lam * np.log(2):.5f} eV/A")
print(f"Radius where core energy is zero: {b * np.exp(-core / lam):.4f} A")
print("Free film, screw at centre: rows, atomistic, predicted (eV/A)")
for W, atom, formula in film_data:
    print(f"  {W:3d}  {atom:.6f}  {formula:.6f}")
print("Off-centre film, parabolic, 32 rows, 8 below (eV/A):")
print(f"  atomistic {film_par:.6f}  predicted {film_par_formula:.6f}")
print(f"Film {thickness_nm:.0f} nm, depth {depth_nm:.0f} nm:"
      f" energy {film_total:.4f} eV/A")
print(f"  share of core energy (rc = b): {100 * core / film_total:.1f} %")
print("Neglected effects, rough inputs:")
print(f"  fault energy {fault_J:.3f} J/m^2, Poisson ratio {poisson:.1f}")
print(f"  splitting width {width:.1f} A, energy gain {gain:.3f} eV/A")
print(f"  kT/b at {temperature:.0f} K: {thermal:.4f} eV/A")
print(f"  bond-law change of core energy: {core_par - core:.4f} eV/A")
print("PASS")
```

Running it gives:

```
b = rc = 4.00 A; area per row = 11.314 A^2
C44 = 60.0 GPa; C55 = 30.0 GPa
bond stiffness = K = 0.26480 eV/A^3
prefactor lam = K b^2/(4 pi) = 0.33716 eV/A
Image sums, d = half of first cell vector (no unit):
  raw, square block   -0.05140
  raw, long block     0.18042
  corrected, square   -0.444099
  corrected, long     -0.444099
  theta function      -0.444099
Core error, raw square: -0.1324 eV/A
Core error, raw long: -0.2106 eV/A
Core error, fixed cell unaccounted: 0.2648 eV/A
Parabolic bonds, core energy (eV/A), fit and exact:
  equal stiffness     0.603590  0.603592
  ratio 0.4, C45 on   0.370926  0.370926
  C45 in that case = 12.73 GPa
Sinusoidal bonds: N, E (eV/A), E/2-lam*I (eV/A), core estimate (eV/A)
   12  1.774503  1.036984  0.491300
   16  1.971245  1.135355  0.492676
   20  2.122735  1.211100  0.493186
   24  2.246173  1.272819  0.493433
   32  2.440615  1.370040  0.493660
   40  2.591282  1.445373  0.493758
Fitted slope, half dipole: 0.33720 eV/A
Fitted slope, diagonal dipole: 0.33716 eV/A
Core energy, half dipole: 0.49391 eV/A
Core energy, diagonal dipole: 0.49392 eV/A
Core energy in SI: 0.7913 nJ/m
Core energy at rc = b/2: 0.26021 eV/A
Radius where core energy is zero: 0.9244 A
Free film, screw at centre: rows, atomistic, predicted (eV/A)
   12  1.120526  1.121045
   24  1.354634  1.354746
Off-centre film, parabolic, 32 rows, 8 below (eV/A):
  atomistic 0.853723  predicted 0.853959
Film 20 nm, depth 5 nm: energy 1.5537 eV/A
  share of core energy (rc = b): 31.8 %
Neglected effects, rough inputs:
  fault energy 0.045 J/m^2, Poisson ratio 0.3
  splitting width 31.4 A, energy gain 0.105 eV/A
  kT/b at 900 K: 0.0194 eV/A
  bond-law change of core energy: 0.1097 eV/A
PASS
```
